# Negative static permittivity at the cubic saddle of a polar perovskite

The argument under review runs as follows. A charged defect is to be studied in a perovskite. The phonons of the cubic cell are computed, the harmonic formula is applied, and the static permittivity comes out at about $-96$. The authors reason that the formula is standard, that the phonon calculation is converged, and that the negative sign therefore expresses unusually strong ionic screening. They insert the number into the image-charge correction of the supercell energy.

The arithmetic can be right at every stage and the conclusion still fails. The formula assumes that the ions respond about a stable configuration, and the phonon calculation itself says that they do not: one polar mode has an imaginary frequency. I first derive the formula to show where stability enters, and then ask what the negative number means and what should replace it.

## What the harmonic formula assumes

Let $u$ be the vector of polar mode displacements along one crystal axis, $Z$ the vector of their effective charges, $V$ the cell volume and $E$ the macroscopic field. Strain is fixed. The clamped-ion permittivity $\epsilon_\infty$ is taken to be independent of field and displacement. Apart from a term independent of $u$, the energy per cell at fixed field is

$$G(u,E)=U(u)-E\,Z^Tu .$$

Displacements are in nm, charges in $e$ and fields in V/nm, so energies are in eV. At a stationary point of $U$ with second-derivative matrix $K$, a small field shifts the ions by $\delta u$, and force balance requires

$$K\,\delta u=ZE,\qquad \delta u=K^{-1}ZE .$$

The ionic polarisation is $Z^T\delta u/V$. Adding it to $\epsilon_{\rm vac}\epsilon_\infty E$ gives $D=\epsilon_{\rm vac}\epsilon E$ with

$$\epsilon=\epsilon_\infty+\frac{Z^TK^{-1}Z}{\epsilon_{\rm vac}V}
=\epsilon_\infty+\sum_m\frac{Z_m^2}{\epsilon_{\rm vac}V\,k_m}. \tag{1}$$

In the last form $K$ has been diagonalised; $k_m$ are its eigenvalues and $Z_m$ the charges projected on its eigenvectors. With a mode mass $M_m$, $k_m=M_m\omega_m^2$, so an imaginary frequency means $k_m<0$.

The derivation used zero force. It did not use stability, which is why (1) returns a finite number at a saddle. The missing condition matters for the sign. Put $x=K^{-1}Z$; then

$$Z^TK^{-1}Z=x^TKx .$$

At a minimum with no zero modes $K$ is positive definite, the right side is non-negative, and $\epsilon\ge\epsilon_\infty$. At a saddle there is no such bound.

The same holds at finite temperature. For classical ions with total dipole $p$ along the field, the Boltzmann weight contains $\exp(pE/k_BT)$. Differentiating the normalised average gives

$$\frac{\partial\langle p\rangle}{\partial E}
=\frac{\langle p^2\rangle-\langle p\rangle^2}{k_BT}\ge0. \tag{2}$$

A negative ionic response at fixed field therefore cannot be the equilibrium response of this system.

## The saddle and the minimum compared

A model with one three-component polar mode makes the difference explicit:

$$U=-\frac{k}{2}|u|^2+\alpha|u|^4+\gamma\left(u_x^2u_y^2+u_y^2u_z^2+u_z^2u_x^2\right),$$

with $k,\alpha,\gamma>0$. From here on $Z$ is a single number. Since the $\gamma$ term is non-negative and vanishes on the cubic axes, the lowest minima lie there. Along $x$,

$$\frac{dU}{du_x}=-ku_x+4\alpha u_x^3=0\quad\Rightarrow\quad u_0^2=\frac{k}{4\alpha},$$

and the depth is $ku_0^2/2-\alpha u_0^4=ku_0^2/4$. The curvatures at $(u_0,0,0)$ are

$$\frac{\partial^2U}{\partial u_x^2}=-k+12\alpha u_0^2=2k,$$

$$\frac{\partial^2U}{\partial u_y^2}=-k+4\alpha u_0^2+2\gamma u_0^2=2\gamma u_0^2 .$$

With the abbreviation $S=Z^2/(\epsilon_{\rm vac}V)$, formula (1) gives

$$\epsilon_{\rm saddle}=\epsilon_\infty-\frac Sk,\quad
\epsilon_\parallel=\epsilon_\infty+\frac S{2k},\quad
\epsilon_\perp=\epsilon_\infty+\frac S{2\gamma u_0^2}. \tag{3}$$

I take round parameters in the rough regime of PbTiO$_3$: cell edge 0.40 nm, $Z=9$, $k=220$ eV/nm$^2$, $u_0=0.03$ nm, $\epsilon_\infty=8$, and $2\gamma u_0^2=300$ eV/nm$^2$. Then $S=22\,902$ eV/nm$^2$, the well is 49.5 meV deep per cell, and the polarisation at the minimum is 67.6 $\mu$C/cm$^2$. The permittivities are

$$\epsilon_{\rm saddle}=8-\frac{22\,902}{220}=-96.1,$$

$$\epsilon_\parallel=8+\frac{22\,902}{440}=60.0,\qquad
\epsilon_\perp=8+\frac{22\,902}{300}=84.3 .$$

Two quick repairs fail. Taking the absolute value gives 96, which is neither component of the tensor. Deleting the unstable mode gives 8, which discards the ionic screening of the polar phase. The transverse component depends on $\gamma$, which does not appear in the cubic curvature at all, so no manipulation of the cubic phonon frequency can recover it.

The direction of motion shows the error directly. In a field of 0.1 MV/cm, or 0.01 V/nm, the force on the mode is $9\times0.01=0.09$ eV/nm. The stationary branch through the saddle has $u_x=-0.09/220=-0.00041$ nm, against the force. Ions released at $u=0$ and allowed to relax downhill go with the force and stop at $u_x=0.0302$ nm. This is the well at 0.03 nm plus the ordinary response $0.09/440=0.0002$ nm. The final displacement is some seventy times larger than the harmonic one and has the opposite sign.

## What the negative number does describe

The authors might reply that negative permittivity is a recognised concept. That is correct, but it belongs to a different constraint. Hold $D$ fixed instead of $E$, and keep the polarisation uniform along one axis. Since $D=\epsilon_{\rm vac}\epsilon_\infty E+Zu/V$, the field and electronic energy is $V\epsilon_{\rm vac}\epsilon_\infty E^2/2$, and the total is

$$W(D,u)=U(u)+\frac{V}{2\epsilon_{\rm vac}\epsilon_\infty}\left(D-\frac{Zu}{V}\right)^2 .$$

Near $u=0$ the curvature in $u$ is

$$k_D=-k+\frac{S}{\epsilon_\infty}=-220+\frac{22\,902}{8}=2643\ {\rm eV/nm^2}.$$

The depolarising energy has made the uniform mode stable. Minimising the quadratic energy gives $u=ZD/(\epsilon_{\rm vac}\epsilon_\infty k_D)$, and substituting this back,

$$W=\frac{VD^2}{2\epsilon_{\rm vac}\epsilon_\infty}\left(1-\frac{S}{\epsilon_\infty k_D}\right)
=\frac{VD^2}{2\epsilon_{\rm vac}\epsilon_\infty}\,\frac{-k}{k_D}
=\frac{VD^2}{2\epsilon_{\rm vac}\epsilon_{\rm saddle}} .$$

The second step uses $k_D-S/\epsilon_\infty=-k$, the third $\epsilon_\infty k_D/(-k)=\epsilon_\infty-S/k$. The energy is concave in $D$, with $d^2W/dD^2=-0.01205$ eV nm$^4$/$e^2$ for the example. The negative permittivity is thus a genuine curvature of a constrained uniform state.

A bulk crystal around a defect is not so constrained. Consider a long wave of ionic polarisation $P$ with unit wavevector $\hat q$, neglecting the dependence of $k$ on wavelength. The static field is longitudinal and $D$ has no divergence, hence

$$E=-\hat q\,\frac{\hat q\cdot P}{\epsilon_{\rm vac}\epsilon_\infty},\qquad
\frac{\epsilon_{\rm vac}\epsilon_\infty E^2}{2}=\frac{(\hat q\cdot P)^2}{2\epsilon_{\rm vac}\epsilon_\infty}.$$

A longitudinal wave pays the full depolarising energy and has curvature $k_D>0$. A transverse wave pays none and keeps the curvature $-k<0$.

This also settles the case of a point charge. Its linear polarisation field is longitudinal, so the linear equations have a solution with potential $Q/(4\pi\epsilon_{\rm vac}\epsilon_{\rm saddle}r)$. For $Q=2e$ the apparent charge is $2/(-96.1)=-0.02e$: the induced charge slightly exceeds the source. The solution is stationary, but transverse waves lower its energy. It is not the state into which the lattice relaxes.

## A positive value does not certify a minimum

It would be equally wrong to accept every positive result. Let $K$ again be the matrix of several modes along one axis. At fixed $D$ it becomes

$$K_D=K+\frac{ZZ^T}{\epsilon_{\rm vac}V\epsilon_\infty}.$$

Factor out $K$. The remaining matrix is the identity plus $ab^T$, with $a=K^{-1}Z/(\epsilon_{\rm vac}V\epsilon_\infty)$ and $b=Z$. Its determinant is $1+b^Ta$, because $ab^T$ has rank at most one and trace $b^Ta$. Therefore

$$\frac{\det K_D}{\det K}=1+\frac{Z^TK^{-1}Z}{\epsilon_{\rm vac}V\epsilon_\infty}=\frac{\epsilon}{\epsilon_\infty}. \tag{4}$$

The sign of $\epsilon$ records whether the numbers of negative eigenvalues of $K$ and $K_D$ differ by an odd or an even number. Adding $ZZ^T$ cannot lower any eigenvalue, and it removes at most one negative eigenvalue: within the space where $K$ is negative, all directions orthogonal to $Z$ remain negative. So $\epsilon<0$ means that fixing $D$ stabilises one unstable direction. If $\epsilon>0$ at a saddle, the instability survives even at fixed $D$.

For example, keep $k=220$ eV/nm$^2$ but reduce the charge of the unstable mode to $2e$, and add an uncoupled stable mode with charge $5e$ and curvature 1000 eV/nm$^2$. Since $S$ scales as the square of the charge,

$$\epsilon=8-\frac{4}{81}\,\frac{22\,902}{220}+\frac{25}{81}\,\frac{22\,902}{1000}
=8-5.14+7.07=9.93 .$$

This looks like an ordinary permittivity above $\epsilon_\infty$, yet it was evaluated at a saddle. An unstable mode with zero polar charge would leave no trace in (1) at all. The frequencies have to be inspected; the sign of the total is no substitute.

## When the cubic phase is the relevant one

The authors could object that they want the cubic phase, which exists at high temperature. Then the response must be a thermal average, not an expansion about $u=0$ at zero temperature. A Weiss model shows how the two are related. Let each cell have energy

$$U(u)+\frac J2|u|^2-J\bar u\cdot u+\frac J2|\bar u|^2,$$

where $\bar u$ is the mean displacement and $J$ the coupling. If all cells move together, $u=\bar u$, the $J$ terms cancel and the zone-centre energy is $U$, with the same curvature $-k$ at the cubic point.

The force on a cell from its neighbours and the field is $h=J\bar u+ZE$. Along a principal axis, differentiating the Boltzmann average gives $d\bar u/dh=\sigma^2/(k_BT)$, where $\sigma^2$ is the variance of that component in one cell. Consequently

$$d\bar u=\frac{\sigma^2}{k_BT}\left(J\,d\bar u+Z\,dE\right)
\;\Rightarrow\;
\frac{d\bar u}{dE}=\frac{Z}{k_BT/\sigma^2-J},$$

$$\epsilon(T)=\epsilon_\infty+\frac{S}{k_BT/\sigma^2-J}. \tag{5}$$

The denominator must be positive for stability. To see this, write the free energy per cell as $f(m)=Jm^2/2-k_BT\ln z(Jm)$, where $z(h)$ is the single-cell partition function under force $h$. Its first derivative is $J(m-\langle u\rangle)$ and its second is $J(1-J\sigma^2/k_BT)$, positive under the same condition.

I choose $J$ so that the cubic state loses stability at 750 K, which requires $J=482$ eV/nm$^2$. At 900 K equation (5) gives $\epsilon=828$, and the mean displacement computed self-consistently in a weak field gives the same value. At this temperature the cubic state had a lower free energy than all states sampled along [100], [110] and [111] up to 0.04 nm.

The low-temperature limit of (5) identifies the disputed number. On the cubic branch the single-cell energy has curvature $J-k=262$ eV/nm$^2$ at $u=0$, so $k_BT/\sigma^2\to J-k$ as $T\to0$. The denominator tends to $-k$ and (5) returns $\epsilon_\infty-S/k=-96.1$. The harmonic value is therefore the zero-temperature end of a cubic branch which, in this model, is already unstable just below 750 K. It is no approximation to the value at 900 K, which lies on the other side of a divergence.

On the stable polar branch the limit is different. There the single-cell curvature tends to $J$ plus the curvature of $U$ at the minimum, and (5) reduces to $\epsilon_\parallel$ and $\epsilon_\perp$ of (3). At 300 K the model gives 105 along the polar axis and 141 across it, with the polarisation reduced from 67.6 to 56.0 $\mu$C/cm$^2$.

The value at 900 K is sensitive to the stability limit, because the denominator is a small difference: $22\,902/820=28$ eV/nm$^2$, compared with $J=482$. Refitting $J$ to a limit of 800 K, with the other parameters held fixed, raises $\epsilon$ from 828 to 1274. A cubic permittivity near the transition should carry its temperature relative to that limit.

## Consequence for the charged defect

For a charge $q$ in a cubic supercell of edge $L$ with neutralising background, the interaction with the images contributes $-\alpha_Mq^2/(8\pi\epsilon_{\rm vac}\epsilon L)$ to the periodic energy in an isotropic medium. The leading correction, to be added, is

$$E_{\rm corr}=\frac{\alpha_Mq^2}{8\pi\epsilon_{\rm vac}\epsilon L},\qquad \alpha_M=2.837 .$$

For $q=2e$ and $L=1.6$ nm it is $5.107/\epsilon$ eV.

The polar phase needs the tensor $\boldsymbol\epsilon$. The coordinates $s=\boldsymbol\epsilon^{-1/2}r$ turn its Poisson equation into the isotropic one, so a unit charge has potential $1/(s\sqrt{\det\boldsymbol\epsilon})$ in units of $e/(4\pi\epsilon_{\rm vac})$. Split $1/s$ into ${\rm erfc}(\eta s)/s$, summed over the images $R$, and ${\rm erf}(\eta s)/s$, summed over reciprocal vectors $g$. Remove the charge's own smooth part, $2\eta/\sqrt\pi$ at $s=0$, and the average of the short-range part, for which $\int {\rm erfc}(\eta s)\,s^{-1}d^3s=\pi/\eta^2$. The image potential is

$$v=\sum_{R\ne0}\frac{{\rm erfc}(\eta s_R)}{s_R\sqrt{\det\boldsymbol\epsilon}}
+\frac{4\pi}{L^3}\sum_{g\ne0}\frac{e^{-g\boldsymbol\epsilon g/4\eta^2}}{g\boldsymbol\epsilon g}
-\frac{2\eta}{\sqrt{\pi\det\boldsymbol\epsilon}}-\frac{\pi}{L^3\eta^2},$$

and $E_{\rm corr}=-q^2v/(8\pi\epsilon_{\rm vac})$. The corrections for the same charge and cell are:

| Permittivity used | $E_{\rm corr}$ (eV) |
|---|---:|
| harmonic, cubic saddle | $-0.053$ |
| clamped ions, $\epsilon_\infty$ | $0.638$ |
| polar minimum, 0 K tensor | $0.067$ |
| polar phase, 300 K tensor | $0.040$ |
| cubic phase, 900 K | $0.006$ |

For ions relaxed in the polar phase, the saddle value has the wrong sign and differs from the 0 K result by 0.12 eV. The larger danger in this example is to combine relaxed ions with $\epsilon_\infty$, which overcorrects by 0.57 eV.

The choice must follow what the ions did in the supercell. Ions held fixed call for $\epsilon_\infty$. Ions relaxed with the cubic symmetry imposed can remain on the stationary branch in a small supercell such as the four-cell one used here. Symmetry alone does not guarantee this. With the wavelength dependence of $k$ neglected, a supercell of five or more cells along the edge admits transverse waves of full cubic symmetry, such as the star of $(2,1,0)\,2\pi/L$ polarised in the mirror plane, and these keep the curvature $-k$. Where the ions do stay on the branch and respond linearly, the energy $W$ derived above applies to each long longitudinal wave, and the leading image correction follows $\epsilon_{\rm saddle}$, negative sign included. This holds only so far as $k$ keeps its zone-centre value at the wavevectors of the supercell; in the 1.6 nm cell the longest wave is already halfway to the zone boundary. It then belongs to a constrained state, not to the equilibrium crystal. Ions relaxed at zero temperature about the polar minimum call for that minimum's tensor. The thermal values belong to free energies sampled at the same temperature, not to a single static relaxation. If a defect is placed in the cubic cell and the ions are then released, they can fall into polar wells. The energy gained contains a change of phase, which no linear permittivity can correct; the defect and the reference crystal should both be recomputed in the stable phase.

Linear screening also has a limit close to the defect. If the displacement is kept on the polar axis, the well opposed to a uniform field disappears when the force reaches the maximum of $ku-4\alpha u^3$, at $u=u_0/\sqrt3$. The corresponding field is

$$F_s=\frac{2ku_0}{3\sqrt3\,Z}=\frac{2\times220\times0.03}{3\sqrt3\times9}=0.282\ {\rm V/nm},$$

or 2.82 MV/cm; this on-axis value is the switching field printed by the program. If the mode can also turn sideways, the well in this exactly opposed field is lost slightly earlier. The transverse curvature $-k+(4\alpha+2\gamma)u_x^2$ vanishes at $u_x=0.65\,u_0$, where the force balance $ku_x-4\alpha u_x^3=ZF$ gives $F=0.275$ V/nm. With the geometric mean of the 0 K tensor, the linear field of the $2e$ charge exceeds either value within about 0.37 nm. Around a point charge, however, most fields are oblique to the polar axis. Oblique fields that lie across the polarisation or have a component against it turn the mode into a neighbouring well sooner; those leaning clearly towards it need a higher field or leave the well in place. When the well is followed inward in the linear field of the charge, using the full 0 K tensor, it is lost at fields down to about 0.16 V/nm and at distances up to about 0.49 nm, compared with half a supercell edge of 0.8 nm. These distances are about one cell edge, where a continuum field is only a rough guide, so they give the scale of the nonlinear core and not its exact size. They also rest on $U$, the energy of cells that move together. A single cell held by the Weiss coupling $J=482$ eV/nm$^2$ has only one well, its lowest curvature being $J-k=262$ eV/nm$^2$ at $u=0$, so coupling to the neighbours resists a reversal confined to one or two cells; within these distances the response is nonlinear, but the cells need not switch. The point-charge correction leaves out this core and the short-range potential alignment.

## How far the example represents the material

PbTiO$_3$ is tetragonal at room temperature and becomes cubic at roughly 760 K, so the model has the appropriate sequence of phases. Its stability limit was set, however, not predicted, and its transition is continuous, whereas that of PbTiO$_3$ is first order; permittivities close to the transition should not be carried over to the material. One assumption that the material plainly breaks is fixed strain. At fixed stress a field produces the strain $eE/C$, which adds $e^2/(C\epsilon_{\rm vac})$ to the permittivity, $e$ being here the piezoelectric and $C$ the elastic constant. Rough values of 4 C/m$^2$ and 100 GPa give 18, or 30% of the model's $\epsilon_\parallel$ at 0 K. The spontaneous strain, which also reshapes the well, is not included in that estimate.

A stiff polar mode like the one used above would add about 7. For a mode mass of 20 u the unstable mode lies at 173 cm$^{-1}$ in magnitude, and at 300 K the quantum variance in a harmonic well of curvature $2k$ is 1.11 times the classical one. This does not change the harmonic static response, which depends on curvature alone, but it would alter the anharmonic averages in (5). The Weiss model also omits short-range correlations between cells, whose effect is not sized here. The numerical output lists the values used.

My recommendation is that the negative permittivity be withdrawn as an equilibrium screening constant and the correction recomputed for the phase and ionic constraint of the supercell. The imaginary frequency should be reported, since it is the evidence that the cubic expansion point is unstable.

## Numbers as computed

```
cell edge: 0.4 nm
mode charge Z: 9 e
saddle curvature: -220 eV/nm^2
well displacement u0: 0.03 nm
quartic alpha: 61111 eV/nm^4
quartic gamma: 1.6667e+05 eV/nm^4
clamped-ion permittivity: 8
mode mass: 20 u
imaginary mode wavenumber, magnitude: 173 cm^-1
strength Z^2/(eps_vac V): 22901.6 eV/nm^2
well depth: 49.5 meV per cell
polarisation at minimum: 67.59 uC/cm^2
permittivity, harmonic at saddle: -96.098
permittivity at minimum, polar axis: 60.049
curvature at minimum, polar axis: 440 eV/nm^2
curvature at minimum, across: 300 eV/nm^2
permittivity at minimum, across: 84.339
release test field: 0.1 MV/cm
harmonic-branch displacement: -0.0004092 nm
released displacement: 0.0302 nm
mode curvature at fixed D: 2642.7 eV/nm^2
d2W/dD2 at saddle: -0.01205 eV nm^4/e^2
depolarising fraction, longitudinal: 1
depolarising fraction, transverse: 0.000
random saddles with positive permittivity: 157 of 200 draws
disguised saddle: unstable mode charge: 2 e
disguised saddle: stiff mode charge: 5 e
disguised saddle: stiff curvature: 1000 eV/nm^2
disguised saddle: permittivity: 9.928
cubic stability limit, set: 750 K
fitted coupling J: 481.92 eV/nm^2
cubic permittivity at 900 K: 828.1
same from displacement in field: 828.1
polarisation at 300 K: 56.01 uC/cm^2
permittivity at 300 K, polar axis: 104.7
permittivity at 300 K, across: 141.4
defect charge: 2 e
supercell edge: 1.6 nm
Madelung constant, simple cubic: 2.8373
image correction, permittivity 1: 5.107 eV
image correction, saddle value: -0.0531 eV
image correction, clamped ions: 0.638 eV
image correction, 0 K tensor: 0.0671 eV
image correction, 300 K tensor: 0.0396 eV
image correction, cubic 900 K: 0.00617 eV
neglected: switching field of model: 2.82 MV/cm
neglected: nonlinear radius at defect: 0.37 nm
neglected: quantum/classical variance, 300 K: 1.11
rough piezoelectric constant: 4 C/m^2
rough elastic constant: 100 GPa
neglected: strain part of permittivity: 18
neglected: stiff polar mode part: 7.1
900 K permittivity if limit were 800 K: 1274
```
